**Mean Si-H bond enthalpy of silane: formation data against electronic-structure theory**

The program evaluates \(B=(f_{\rm Si}+4f_{\rm H}-f_{\rm SiH_4})/4\), where \(f_X\) is the formation enthalpy of gaseous \(X\) at 298.15 K, and obtains 322.0 kJ/mol, or 3.337 eV per bond. It also computes \(B\) without these data, from CCSD(T) energies with an MP2 basis correction and Hartree-Fock vibrations, and finds 319.2 kJ/mol. It asserts that the two values agree within 10 kJ/mol and that the computed \(f_{\rm H}\), 218.3 kJ/mol, lies within 5 kJ/mol of the given 218 kJ/mol. For SiH\(_4\rightarrow\) Si(g) + 2H\(_2\) it asserts agreement within 25 kJ/mol; the output shows 403.4 kJ/mol computed and 416 kJ/mol from the data. Further assertions require the first two H atoms to cost over 10 kJ/mol more per bond than the last two, and the elimination of H\(_2\) to cost at least 40 kJ/mol less than one computed mean bond. The output gives 332.7 and 305.6 kJ/mol for the two pairs and 228.8 kJ/mol for the elimination. Heating from 298.15 K to 900 K raises the computed mean by 6.4 kJ/mol, and the program asserts that this change is positive and below 5 percent.

## Numerical verification

```python
"""Mean Si-H bond enthalpy of silane from gaseous formation enthalpies.

Result under test:  B = [f(Si) + 4 f(H) - f(SiH4)] / 4, about 322 kJ/mol,
where f(X) is the formation enthalpy of gaseous X at 298.15 K and B is one
quarter of the enthalpy of SiH4 -> Si + 4 H (all ideal gases).

Independent road: absolute enthalpies from quantum chemistry, which use none
of the three data. Geometry and harmonic frequencies: HF/6-31G*. Energy:
HF/cc-pVTZ, plus valence CCSD(T) correlation in cc-pVDZ, plus the MP2 change
from cc-pVDZ to the basis limit extrapolated from cc-pVDZ and cc-pVTZ.
Left out: core correlation, relativity, anharmonicity.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, cc, mp, lib

lib.num_threads(1)

HARTREE_J = const.physical_constants["Hartree energy"][0]
HARTREE_KJ = HARTREE_J * const.N_A / 1000.0        # kJ/mol per hartree
GAS_R = const.R / 1000.0                           # kJ/(mol K)
AMU = const.atomic_mass / const.m_e                # electron masses per amu
BOHR_ANGSTROM = const.physical_constants["Bohr radius"][0] * 1e10
T_ROOM = 298.15
T_CVD = 900.0                                      # rough deposition temperature


def mean_field(symbols, coords, spin, basis):
    """Converged Hartree-Fock object; coords in bohr, spin = unpaired electrons."""
    atoms = [(s, tuple(r)) for s, r in zip(symbols, np.reshape(coords, (-1, 3)))]
    mol = gto.M(atom=atoms, unit="Bohr", basis=basis, spin=spin, verbose=0)
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    return mf


def mp2_energy(mf, n_core):
    """Valence MP2 correlation energy in hartree."""
    solver = mp.MP2(mf, frozen=n_core)
    solver.kernel(with_t2=False)
    return float(solver.e_corr)


def coupled_cluster_energy(mf, n_core):
    """Valence CCSD(T) correlation energy in hartree."""
    solver = cc.CCSD(mf, frozen=n_core)
    solver.kernel()
    assert solver.converged
    triples = solver.ccsd_t() if mf.mol.nelectron > 2 else 0.0
    return float(solver.e_corr + triples)


def relax_and_vibrate(symbols, start, n_vib):
    """HF/6-31G* minimum (bohr) and harmonic quanta (hartree).

    One Hessian, taken at a start close to the minimum, drives the Newton
    steps and gives the frequencies.
    """
    coords = np.array(start, float)
    mf = mean_field(symbols, coords, 0, "6-31g*")
    size = coords.size
    hess = mf.Hessian().kernel().transpose(0, 2, 1, 3).reshape(size, size)
    inverse = np.linalg.pinv(hess, rcond=0.02)     # drops rigid motions
    for _ in range(8):
        gradient = mf.nuc_grad_method().kernel().ravel()
        if np.max(np.abs(gradient)) < 3e-4:
            break
        coords = coords - (inverse @ gradient).reshape(-1, 3)
        mf = mean_field(symbols, coords, 0, "6-31g*")
    assert np.max(np.abs(gradient)) < 3e-4
    assert np.max(np.abs(coords - np.array(start))) < 0.05
    mass = np.repeat(mf.mol.atom_mass_list(isotope_avg=True) * AMU, 3)
    vib = np.linalg.eigvalsh(hess / np.sqrt(np.outer(mass, mass)))[-n_vib:]
    assert np.all(vib > 0)
    return coords, np.sqrt(vib)


def make_species(symbols, start, spin, n_core, n_vib, rotation):
    """Electronic energy and quanta (kJ/mol); rotation = rotational energy / RT."""
    coords, quanta = np.array(start, float), np.zeros(0)
    if n_vib:
        coords, quanta = relax_and_vibrate(symbols, start, n_vib)
    large = mean_field(symbols, coords, spin, "cc-pvtz")
    electronic = large.e_tot
    if large.mol.nelectron > 1:
        small = mean_field(symbols, coords, spin, "cc-pvdz")
        mp2_small = mp2_energy(small, n_core)
        mp2_limit = (27.0 * mp2_energy(large, n_core) - 8.0 * mp2_small) / 19.0
        electronic += coupled_cluster_energy(small, n_core) + mp2_limit - mp2_small
    return {"electronic": electronic * HARTREE_KJ, "quanta": quanta * HARTREE_KJ,
            "rotation": rotation, "coords": coords}


def zero_point(species):
    return 0.5 * float(np.sum(species["quanta"]))


def thermal(species, temperature):
    """Ideal-gas enthalpy above its value at 0 K, kJ/mol."""
    rt = GAS_R * temperature
    q = species["quanta"]
    return (2.5 + species["rotation"]) * rt + float(np.sum(q / np.expm1(q / rt)))


def enthalpy(species, temperature=T_ROOM):
    return species["electronic"] + zero_point(species) + thermal(species, temperature)


# ---- Formula with the given data (kJ/mol) ----
f_si, f_h, f_silane = 450.0, 218.0, 34.0


def mean_bond(si, h, silane):
    return (si + 4.0 * h - silane) / 4.0


bond = mean_bond(f_si, f_h, f_silane)
bond_ev = bond * 1000.0 / (const.N_A * const.e)

# ---- Absolute enthalpies from quantum chemistry ----
a = 2.787 / np.sqrt(3.0)
tetrahedron = [[0, 0, 0], [a, a, a], [a, -a, -a], [-a, a, -a], [-a, -a, a]]
bent = [[0, 0, 0], [2.076, 0, 1.956], [-2.076, 0, 1.956]]
silane = make_species(["Si"] + ["H"] * 4, tetrahedron, 0, 5, 9, 1.5)
silylene = make_species(["Si", "H", "H"], bent, 0, 5, 3, 1.5)
hydrogen = make_species(["H", "H"], [[0, 0, 0], [0, 0, 1.38]], 0, 0, 1, 1.0)
si_atom = make_species(["Si"], [[0, 0, 0]], 2, 5, 0, 0.0)
h_atom = make_species(["H"], [[0, 0, 0]], 1, 0, 0, 0.0)


def per_bond(part):
    """One quarter of the change of a quantity in SiH4 -> Si + 4 H."""
    return (part(si_atom) + 4.0 * part(h_atom) - part(silane)) / 4.0


part_electronic = per_bond(lambda s: s["electronic"])
part_zero = per_bond(zero_point)
part_thermal = per_bond(lambda s: thermal(s, T_ROOM))
bond_calc = per_bond(enthalpy)
bond_hot = per_bond(lambda s: enthalpy(s, T_CVD))
f_h_calc = enthalpy(h_atom) - 0.5 * enthalpy(hydrogen)
to_si_and_h2 = enthalpy(si_atom) + 2 * enthalpy(hydrogen) - enthalpy(silane)
first_pair = (enthalpy(silylene) + 2 * enthalpy(h_atom) - enthalpy(silane)) / 2
last_pair = (enthalpy(si_atom) + 2 * enthalpy(h_atom) - enthalpy(silylene)) / 2
elimination = enthalpy(silylene) + enthalpy(hydrogen) - enthalpy(silane)
si_h_length = np.linalg.norm(silane["coords"][1] - silane["coords"][0]) * BOHR_ANGSTROM

print("Given f(Si), f(H), f(SiH4):      %.0f, %.0f, %.0f kJ/mol" % (f_si, f_h, f_silane))
print("Four H atoms, 4 f(H):            %.0f kJ/mol" % (4 * f_h))
print("Atomization enthalpy of SiH4:    %.0f kJ/mol" % (4 * bond))
print("Mean Si-H bond enthalpy B:       %.1f kJ/mol" % bond)
print("Mean Si-H bond enthalpy B:       %.3f eV per bond" % bond_ev)
print("Change of B if f(Si) rises by 4:   %+.1f kJ/mol"
      % (mean_bond(f_si + 4, f_h, f_silane) - bond))
print("Change of B if f(H) rises by 4:    %+.1f kJ/mol"
      % (mean_bond(f_si, f_h + 4, f_silane) - bond))
print("Change of B if f(SiH4) rises by 4: %+.1f kJ/mol"
      % (mean_bond(f_si, f_h, f_silane + 4) - bond))
print("RT at %.2f K:                  %.2f kJ/mol" % (T_ROOM, GAS_R * T_ROOM))
print("Mean bond energy, B - RT:        %.1f kJ/mol" % (bond - GAS_R * T_ROOM))
print("--- Check: CCSD(T)/cc-pVDZ with MP2 basis correction ---")
print("Si-H length, HF/6-31G*:          %.3f angstrom" % si_h_length)
print("Electronic part per bond:        %.1f kJ/mol" % part_electronic)
print("Zero-point part per bond:        %.1f kJ/mol" % part_zero)
print("Thermal part per bond:           %.1f kJ/mol" % part_thermal)
print("Computed mean bond enthalpy:     %.1f kJ/mol" % bond_calc)
print("Computed minus data value:       %+.1f kJ/mol" % (bond_calc - bond))
print("ZPE shift if freq. 10%% lower:    %+.1f kJ/mol" % (-0.1 * part_zero))
print("Computed f(H):                   %.1f kJ/mol" % f_h_calc)
print("SiH4 -> Si + 2 H2, from data:    %.0f kJ/mol" % (f_si - f_silane))
print("SiH4 -> Si + 2 H2, computed:     %.1f kJ/mol" % to_si_and_h2)
print("--- What the mean does not tell (computed) ---")
print("First two H atoms, per bond:     %.1f kJ/mol" % first_pair)
print("Last two H atoms, per bond:      %.1f kJ/mol" % last_pair)
print("SiH4 -> SiH2 + H2:               %.1f kJ/mol" % elimination)
print("Deposition temperature (rough):  %.0f K" % T_CVD)
print("Change of mean, 298.15 K to it:  %+.1f kJ/mol" % (bond_hot - bond_calc))

# Tolerances reflect the approximate basis limit, HF frequencies and the
# neglected relativity; a sign error in f(SiH4) would shift B by 17 kJ/mol.
assert abs(bond - 322.0) < 0.5
assert abs(bond_calc - bond) < 10.0
assert abs(f_h_calc - f_h) < 5.0
assert abs(to_si_and_h2 - (f_si - f_silane)) < 25.0
# The bonds are unequal, and elimination of H2 costs less than one mean bond.
assert first_pair - last_pair > 10.0
assert elimination < bond_calc - 40.0
# Heating to the deposition temperature changes the mean by only a few percent.
assert 0.0 < bond_hot - bond_calc < 0.05 * bond_calc
print("PASS")
```

It prints:

```
Given f(Si), f(H), f(SiH4):      450, 218, 34 kJ/mol
Four H atoms, 4 f(H):            872 kJ/mol
Atomization enthalpy of SiH4:    1288 kJ/mol
Mean Si-H bond enthalpy B:       322.0 kJ/mol
Mean Si-H bond enthalpy B:       3.337 eV per bond
Change of B if f(Si) rises by 4:   +1.0 kJ/mol
Change of B if f(H) rises by 4:    +4.0 kJ/mol
Change of B if f(SiH4) rises by 4: -1.0 kJ/mol
RT at 298.15 K:                  2.48 kJ/mol
Mean bond energy, B - RT:        319.5 kJ/mol
--- Check: CCSD(T)/cc-pVDZ with MP2 basis correction ---
Si-H length, HF/6-31G*:          1.475 angstrom
Electronic part per bond:        336.0 kJ/mol
Zero-point part per bond:        -22.0 kJ/mol
Thermal part per bond:           5.2 kJ/mol
Computed mean bond enthalpy:     319.2 kJ/mol
Computed minus data value:       -2.8 kJ/mol
ZPE shift if freq. 10% lower:    +2.2 kJ/mol
Computed f(H):                   218.3 kJ/mol
SiH4 -> Si + 2 H2, from data:    416 kJ/mol
SiH4 -> Si + 2 H2, computed:     403.4 kJ/mol
--- What the mean does not tell (computed) ---
First two H atoms, per bond:     332.7 kJ/mol
Last two H atoms, per bond:      305.6 kJ/mol
SiH4 -> SiH2 + H2:               228.8 kJ/mol
Deposition temperature (rough):  900 K
Change of mean, 298.15 K to it:  +6.4 kJ/mol
PASS
```
